**Magnetic force theorem on a self-consistent d-band film**

The program tests that the first-order change of total energy \(E\) under a spin rotation equals the change of the band energy \(A\) when the effective spin field \(\mathbf w=\mathbf B+\mathbf b\) is rotated and otherwise frozen. Here \(\mathbf B\) is the exchange field and \(\mathbf b\) the constraining field that holds the spin directions. It asserts that derivatives of the self-consistent energy, the frozen band energy and the constraint expression agree for a uniform rotation, a canted pair and a half-filled insulator. For the canted pair all three give 131.75 meV/rad, and the error grows 3.99-fold when the turn is doubled. An intersite functional that is not invariant under rotation of one atom breaks the equality by the predicted \(-61.45\) meV/rad. The program also asserts the second-order remainder for a 90° turn and the relation \(K=A_s/(1-A_s/M)\) between self-consistent and frozen staggered curvatures, with \(M=Im^2/2\) for exchange parameter \(I\) and moment \(m\); the frozen curvature is 14 % too low. The printed variants show that the anisotropy value itself is not converged with the k mesh and depends strongly on the crystal field.

## Check in Python

```python
"""Magnetic force theorem, tested on a self-consistent d-band film.

Result under test: for a state whose spin directions are held by a constraining
field b, the first-order change of the total energy E under a spin rotation
equals the change of the occupied eigenvalue sum (at temperature T: of the band
free energy) when the spin part w of the effective potential, b included, is
rotated and otherwise frozen.

Model: square monolayer, two atoms per cell, five d orbitals per atom.
  h0 : hopping + spin-orbit coupling (+ optional crystal field), never rotated
  F  : sum_i [U/2 (n_i-N)^2 - I/4 |m_i|^2] - G m_1.m_2   (G = 0 unless stated)
  W_i = v_i + w_i.sigma, w_i = dF/dm_i + b_i, b_i perpendicular to m_i
Spins lie in the xz plane at angle theta from the film normal z. Potentials are
stored in the local frame (v, w along e, w along t), e = (sin, cos),
t = de/dtheta, so a frozen rotation keeps these numbers and changes theta.
Energies in eV per two-atom cell, moments in Bohr magnetons.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, entr

HUBBARD_U, STONER_I, SPIN_ORBIT = 2.0, 1.0, 0.06
DD_SIGMA, DD_PI, DD_DELTA = -0.36, 0.24, -0.06
LATTICE = 2.9            # angstrom
TEMPERATURE = 300.0      # kelvin
K_B = const.k / const.e  # eV per kelvin

# angular momentum matrices for l = 2
m_values = np.arange(2, -3, -1)
L_z = np.diag(m_values).astype(complex)
L_plus = np.diag(np.sqrt(6.0 - m_values[1:] * (m_values[1:] + 1)), 1).astype(complex)
L_x = (L_plus + L_plus.conj().T) / 2
L_y = (L_plus - L_plus.conj().T) / 2j
SIGMA = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]


def hopping(x, y):
    """Two-centre d-d hopping along (x, y): a function of L along the bond."""
    along = (x * L_x + y * L_y) / np.hypot(x, y)
    square = along @ along
    a, b = np.linalg.solve([[1, 1], [4, 16]],
                           [DD_PI - DD_SIGMA, DD_DELTA - DD_SIGMA])
    return DD_SIGMA * np.eye(5) + a * square + b * square @ square


def frame(theta):
    e = np.array([np.sin(theta), 0.0, np.cos(theta)])
    t = np.array([np.cos(theta), 0.0, -np.sin(theta)])
    return e, t


class Film:
    def __init__(self, electrons=7, spin_orbit=SPIN_ORBIT, intersite=0.0,
                 crystal=0.0, mesh=20, temperature=TEMPERATURE):
        self.N, self.G, self.kT = electrons, intersite, K_B * temperature
        # irreducible part of the zone under inversion (mesh divisible by 4)
        kx = 2 * np.pi * (np.arange(mesh // 4) + 0.5) / mesh
        ky = 2 * np.pi * (np.arange(mesh) + 0.5) / mesh
        kx, ky = [q.ravel()[:, None, None] for q in np.meshgrid(kx, ky)]
        self.nk = len(kx)
        near = 2 * (hopping(1, 0) * np.cos(kx) + hopping(0, 1) * np.cos(ky))
        far = 2 * 2**-2.5 * (hopping(1, 1) * np.cos(kx + ky)
                             + hopping(1, -1) * np.cos(kx - ky))
        orbital = np.zeros((self.nk, 2, 5, 2, 5), complex)
        for i in range(2):
            orbital[:, i, :, i, :] = far
            orbital[:, i, :, 1 - i, :] = near
        self.h0 = np.einsum('kiajb,st->kiasjbt', orbital,
                            np.eye(2)).reshape(self.nk, 20, 20)
        onsite = crystal * np.kron(L_z @ L_z, np.eye(2))
        for L, s in zip((L_x, L_y, L_z), SIGMA):
            onsite = onsite + spin_orbit * np.kron(L, s / 2)
        self.h0[:, :10, :10] += onsite
        self.h0[:, 10:, 10:] += onsite
        self.jacobian = None

    def run(self, x, angles):
        """Fill the levels of h0 + W; return densities and energies."""
        h = self.h0.copy()
        for i in range(2):
            e, t = frame(angles[i])
            w = x[i, 1] * e + x[i, 2] * t
            local = x[i, 0] * np.eye(2) + w[0] * SIGMA[0] + w[2] * SIGMA[2]
            h[:, 10*i:10*i+10, 10*i:10*i+10] += np.kron(np.eye(5), local)
        levels, c = np.linalg.eigh(h)
        mu = brentq(lambda u: expit((u - levels) / self.kT).sum() / self.nk
                    - 2 * self.N, levels.min() - 1, levels.max() + 1, xtol=1e-14)
        f, hole = expit((mu - levels) / self.kT), expit((levels - mu) / self.kT)
        heat = self.kT * (entr(f) + entr(hole)).sum() / self.nk
        a = c * np.sqrt(f)[:, None, :]
        one_body = np.sum(a.conj() * (self.h0 @ a)).real / self.nk
        a = a.reshape(self.nk, 2, 5, 2, 20)
        d = np.einsum('kiosn,kiotn->ist', a.conj(), a) / self.nk
        n = (d[:, 0, 0] + d[:, 1, 1]).real
        m = np.stack([2 * d[:, 0, 1].real, 2 * d[:, 0, 1].imag,
                      (d[:, 0, 0] - d[:, 1, 1]).real], axis=1)
        interaction = (HUBBARD_U / 2 * np.sum((n - self.N)**2)
                       - STONER_I / 4 * np.sum(m**2) - self.G * m[0] @ m[1])
        return SimpleNamespace(x=x.copy(), n=n, m=m, levels=levels,
                               band=(f * levels).sum() / self.nk - heat,
                               energy=one_body - heat + interaction)

    def xc_field(self, m):
        return -STONER_I * m / 2 - self.G * m[::-1]

    def residual(self, x, angles):
        s = self.run(x, angles)
        field = self.xc_field(s.m)
        r = np.zeros((2, 3))
        for i in range(2):
            e, t = frame(angles[i])
            r[i] = (x[i, 0] - HUBBARD_U * (s.n[i] - self.N),
                    x[i, 1] - field[i] @ e, s.m[i] @ t)
        return r.ravel(), s

    def relax(self, angles, x=None):
        """Self-consistent state with the spin directions held at the angles."""
        if x is None:
            moment = min(self.N, 10 - self.N)
            x = np.array([[0.0, -STONER_I * moment / 2, 0.0]] * 2)
        x, step = x.copy(), None
        for iteration in range(80):
            r, s = self.residual(x, angles)
            if np.abs(r).max() < 1e-10:
                assert np.abs(s.m[:, 1]).max() < 1e-8
                return s
            if self.jacobian is None or iteration % 12 == 11:
                self.jacobian = np.zeros((6, 6))
                for j in range(6):
                    y = x.ravel().copy()
                    y[j] += 1e-3
                    shifted = self.residual(y.reshape(2, 3), angles)[0]
                    self.jacobian[:, j] = (shifted - r) / 1e-3
            elif step is not None:
                self.jacobian += np.outer(r, step) / (step @ step)
            step = -np.linalg.solve(self.jacobian, r)
            x = x + step.reshape(2, 3)
        raise RuntimeError('self-consistency not reached')

    def constraint_torque(self, s, angles, direction):
        """-sum b.(dm/dtheta): derivative of E from the constraining field."""
        field, total = self.xc_field(s.m), 0.0
        for i in range(2):
            e, t = frame(angles[i])
            total -= direction[i] * (s.x[i, 2] - field[i] @ t) * (s.m[i] @ e)
        return total


STEP = 0.02  # radian


def slope(y):
    """Derivative from values at -2, -1, 1, 2 steps."""
    return (8 * (y[2] - y[1]) - (y[3] - y[0])) / (12 * STEP)


def compare(film, angles, direction, band=lambda s: s.band):
    angles, direction = np.array(angles, float), np.array(direction, float)
    ref = film.relax(angles)
    turned = [angles + k * STEP * direction for k in (-2, -1, 1, 2)]
    true = np.array([film.relax(q, ref.x).energy for q in turned]) - ref.energy
    frozen = np.array([band(film.run(ref.x, q)) for q in turned]) - band(ref)
    return SimpleNamespace(ref=ref, true=slope(true), frozen=slope(frozen),
                           field=film.constraint_torque(ref, angles, direction),
                           error=true - frozen, change=true)


def close(a, b, relative=1e-3, absolute=1e-6):
    return abs(a - b) < absolute + relative * abs(b)


deg = np.pi / 180
film = Film()
print(f"Hopping sigma, pi, delta: {DD_SIGMA}, {DD_PI}, {DD_DELTA} eV")
print(f"U = {HUBBARD_U} eV, I = {STONER_I} eV, spin-orbit = {SPIN_ORBIT} eV")
print(f"d electrons per atom {film.N}, lattice constant {LATTICE} angstrom")
print(f"Temperature {TEMPERATURE:.0f} K, kT = {1e3*film.kT:.2f} meV")

# uniform rotation at 45 degrees: anisotropy torque
aniso = compare(film, [45 * deg] * 2, [1, 1])
assert close(aniso.frozen, aniso.true) and close(aniso.field, aniso.true)
print(f"Moment per atom at 45 deg: {np.linalg.norm(aniso.ref.m[0]):.4f} mu_B")
print("Anisotropy torque at 45 deg, meV/rad per atom:")
print(f"  self-consistent energy  {500*aniso.true:.5f}")
print(f"  frozen band energy      {500*aniso.frozen:.5f}")
print(f"  constraining field      {500*aniso.field:.5f}")

# canted pair, atom 2 turned: exchange torque
pair = compare(film, [40 * deg, 60 * deg], [0, 1])
assert close(pair.frozen, pair.true) and close(pair.field, pair.true)
ratio = pair.error[3] / pair.error[2]
assert 3 < ratio < 5
b_size = abs(pair.ref.x[1, 2])
print("Canted pair (40, 60 deg), atom 2 turned, meV/rad per cell:")
print(f"  self-consistent energy  {1e3*pair.true:.4f}")
print(f"  frozen band energy      {1e3*pair.frozen:.4f}")
print(f"  constraining field      {1e3*pair.field:.4f}")
print(f"  constraining field size on atom 2: {1e3*b_size:.3f} meV")
for k, j in ((1, 2), (2, 3)):
    print(f"  turn {k*STEP:.2f} rad: energy change {1e3*pair.change[j]:.5f} meV, "
          f"theorem error {1e3*pair.error[j]:.5f} meV")
print(f"  error ratio on doubling the turn: {ratio:.3f}")

# half-filled insulating film: plain sum of occupied eigenvalues
insulator = Film(electrons=5, mesh=12)
occupied = lambda s: s.levels[:, :10].sum() / insulator.nk
half = compare(insulator, [40 * deg, 60 * deg], [0, 1], occupied)
gap = half.ref.levels[:, 10].min() - half.ref.levels[:, 9].max()
assert gap > 40 * insulator.kT
assert close(half.frozen, half.true) and close(half.field, half.true)
print(f"Half-filled film: gap on k mesh {gap:.3f} eV, torque on atom 2, meV/rad:")
print(f"  self-consistent {1e3*half.true:.4f}, occupied sum {1e3*half.frozen:.4f}")

# functional that is not invariant under rotation of one site
nonlocal_film = Film(intersite=0.02, mesh=12)
broken = compare(nonlocal_film, [40 * deg, 60 * deg], [0, 1])
e2, t2 = frame(60 * deg)
xc_torque = -(broken.ref.m[1] @ e2) * (nonlocal_film.xc_field(broken.ref.m)[1] @ t2)
assert close(broken.field, broken.true)
assert close(broken.frozen - broken.true, xc_torque)
assert abs(xc_torque) > 1e-2
print(f"Intersite functional, G = {nonlocal_film.G} eV, torque in meV/rad:")
print(f"  self-consistent {1e3*broken.true:.3f}, frozen {1e3*broken.frozen:.3f}")
print(f"  difference {1e3*(broken.frozen-broken.true):.3f}, "
      f"predicted xc torque {1e3*xc_torque:.3f}")

# finite turn from the normal into the plane: exact remainder
normal, plane = np.zeros(2), np.full(2, np.pi / 2)
up = film.relax(normal)
assert np.abs(up.x[:, 2]).max() < 1e-8
out = film.run(up.x, plane)
dn = out.n - up.n
dm = out.m - up.m[:, 2][:, None] * frame(np.pi / 2)[0]
remainder = HUBBARD_U / 2 * np.sum(dn**2) - STONER_I / 4 * np.sum(dm**2)
band_change = out.band - up.band
assert abs(out.energy - up.energy - band_change - remainder) < 2e-9
flat = film.relax(plane, up.x)
mae = (flat.energy - up.energy) / 2
area = (LATTICE * 1e-10)**2
print("In-plane (along nearest-neighbour bond) minus normal energy, meV per atom:")
print(f"  self-consistent  {1e3*mae:.5f}  = {1e3*mae*const.e/area:.4f} mJ/m2")
print(f"  frozen band      {500*band_change:.5f}")
print(f"  remainder of output state {500*remainder:.3e}")
print(f"  moment change of output state {np.linalg.norm(dm[0]):.3e} mu_B")

# collinear curvature without spin-orbit coupling, atoms turned oppositely
bare = Film(spin_orbit=0.0)
line = bare.relax(normal)
assert abs(bare.run(line.x, plane).band - line.band) < 1e-9
eta, stagger = 0.05, np.array([1.0, -1.0])
true = [bare.relax(k * eta * stagger, line.x).energy - line.energy for k in (1, 2)]
cold = [bare.run(line.x, k * eta * stagger).band - line.band for k in (1, 2)]
K_true, K_band = [(16 * y[0] - y[1]) / (12 * eta**2) for y in (true, cold)]
M = STONER_I * line.m[0, 2]**2 / 2
K_formula = K_band / (1 - K_band / M)
assert close(K_formula, K_true, relative=3e-3)
assert abs(K_true - K_band) > 10 * abs(K_true - K_formula)
print("Staggered curvature without spin-orbit, meV/rad^2 per atom:")
print(f"  frozen band {1e3*K_band:.3f}, self-consistent {1e3*K_true:.3f}")
print(f"  corrected frozen value {1e3*K_formula:.3f}, with M = {M:.4f} eV")
print(f"  error of frozen curvature {100*(K_band/K_true-1):.2f} %")

# anisotropy torque at 45 degrees in changed models; the 600 K and crystal-field
# values use the 20 x 20 mesh, so their shifts also contain mesh error
print("Anisotropy torque at 45 deg in changed models, meV/rad per atom:")
for label, options in (("k mesh 40 instead of 20", dict(mesh=40)),
                       ("electrons at 600 K", dict(temperature=600.0)),
                       ("crystal field 0.05 eV * Lz^2", dict(crystal=0.05))):
    other = Film(**options)
    angles = np.full(2, 45 * deg)
    state = other.relax(angles, aniso.ref.x)
    print(f"  {label}: {500*other.constraint_torque(state, angles, [1, 1]):.5f}")
R = 300
gx, gy = np.meshgrid(np.arange(-R, R + 1), np.arange(-R, R + 1))
r = np.hypot(gx, gy)
lattice_sum = np.sum(r[(r > 0) & (r <= R)]**-3.0) + 2 * np.pi / R
mu_B = const.physical_constants['Bohr magneton'][0]
moment = up.m[0, 2] * mu_B
dipolar = -0.75 * const.mu_0 / (4 * np.pi) * moment**2 * lattice_sum \
    / (LATTICE * 1e-10)**3 / const.e
print(f"Dipolar in-plane minus normal energy: {1e3*dipolar:.4f} meV per atom")
print("ALL CHECKS PASSED")
```

It prints:

```
Hopping sigma, pi, delta: -0.36, 0.24, -0.06 eV
U = 2.0 eV, I = 1.0 eV, spin-orbit = 0.06 eV
d electrons per atom 7, lattice constant 2.9 angstrom
Temperature 300 K, kT = 25.85 meV
Moment per atom at 45 deg: 2.9982 mu_B
Anisotropy torque at 45 deg, meV/rad per atom:
  self-consistent energy  -0.00677
  frozen band energy      -0.00677
  constraining field      -0.00677
Canted pair (40, 60 deg), atom 2 turned, meV/rad per cell:
  self-consistent energy  131.7477
  frozen band energy      131.7477
  constraining field      131.7477
  constraining field size on atom 2: 43.961 meV
  turn 0.02 rad: energy change 2.70972 meV, theorem error 0.01067 meV
  turn 0.04 rad: energy change 5.56880 meV, theorem error 0.04261 meV
  error ratio on doubling the turn: 3.994
Half-filled film: gap on k mesh 2.668 eV, torque on atom 2, meV/rad:
  self-consistent -71.9455, occupied sum -71.9455
Intersite functional, G = 0.02 eV, torque in meV/rad:
  self-consistent 194.262, frozen 132.813
  difference -61.449, predicted xc torque -61.449
In-plane (along nearest-neighbour bond) minus normal energy, meV per atom:
  self-consistent  -0.00810  = -0.0154 mJ/m2
  frozen band      -0.00810
  remainder of output state -2.004e-06
  moment change of output state 8.953e-05 mu_B
Staggered curvature without spin-orbit, meV/rad^2 per atom:
  frozen band 650.780, self-consistent 760.806
  corrected frozen value 760.806, with M = 4.5000 eV
  error of frozen curvature -14.46 %
Anisotropy torque at 45 deg in changed models, meV/rad per atom:
  k mesh 40 instead of 20: -0.07351
  electrons at 600 K: -0.16835
  crystal field 0.05 eV * Lz^2: -1.95120
Dipolar in-plane minus normal energy: -0.1340 meV per atom
ALL CHECKS PASSED
```
